\section*{Mean-square width of a fluid interface from capillary waves}

\textbf{Conventions.} The height $z$ points up, and the flat interface is $z=0$. The instantaneous interface is $z=h(\mathbf r)$, single-valued, with $\mathbf r=(x,y)$ in a square of side $L$ and area $A=L^2$. Periodic boundary conditions hold, and both fluid volumes are fixed, so $h$ averages to zero over the square. The lower fluid is the denser one:
\begin{equation}
\Delta\rho_m=\rho_{\text{lower}}-\rho_{\text{upper}}>0 .
\end{equation}
The tension $\gamma$ is the same for all wave vectors and slopes. Statistics are classical, at temperature $T$, and $k$ is the Boltzmann constant. Angle brackets are thermal averages, and $\sigma^2=\langle h^2\rangle$ is the mean-square width.

\subsection*{Problem 1. Energy of a rippled interface}

Find the energy of $h(\mathbf r)$ relative to the flat interface, to second order in $h$.

\textbf{Solution.} The area element is $\sqrt{1+|\nabla h|^2}\,d^2r$. For small slopes,
\begin{equation}
\sqrt{1+|\nabla h|^2}-1=\tfrac12|\nabla h|^2-\tfrac18|\nabla h|^4+\dots
\label{eq:area}
\end{equation}
Where $h>0$, lower fluid replaces upper fluid between $0$ and $h$. The cost per unit area is
\begin{equation}
\int_0^h\Delta\rho_m\,g\,z\,dz=\tfrac12\Delta\rho_m\,g\,h^2 .
\end{equation}
Where $h<0$, upper fluid replaces lower fluid between $h$ and $0$, and the cost is the same integral. Keeping quadratic terms,
\begin{equation}
H=\frac12\int_A\left[\gamma|\nabla h|^2+\Delta\rho_m\,g\,h^2\right]d^2r .
\label{eq:H}
\end{equation}

\subsection*{Problem 2. Independent modes}

Write $H$ in terms of the Fourier amplitudes defined by
\begin{equation}
h(\mathbf r)=\sum_{\mathbf q\neq0}h_{\mathbf q}\,e^{i\mathbf q\cdot\mathbf r},\qquad
\mathbf q=\frac{2\pi}{L}(n_x,n_y),
\label{eq:fourier}
\end{equation}
with integers $n_x,n_y$.

\textbf{Solution.} The term $\mathbf q=0$ is absent because $h$ averages to zero. Since $h$ is real, $h_{-\mathbf q}=h_{\mathbf q}^*$. The integral of $e^{i(\mathbf q+\mathbf q')\cdot\mathbf r}$ over the square is $A$ for $\mathbf q'=-\mathbf q$ and zero otherwise. Each gradient brings down a factor $i\mathbf q$, so $|\nabla h|^2$ contributes $q^2|h_{\mathbf q}|^2$:
\begin{equation}
H=\frac A2\sum_{\mathbf q\neq0}\left(\gamma q^2+\Delta\rho_m g\right)|h_{\mathbf q}|^2 .
\label{eq:modes}
\end{equation}
The amplitudes $h_{\mathbf q}$ and $h_{-\mathbf q}$ are not independent. With $h_{\mathbf q}=a_{\mathbf q}+ib_{\mathbf q}$, the pair $\pm\mathbf q$ has the energy
\begin{equation}
H_{\pm\mathbf q}=K_q\left(a_{\mathbf q}^2+b_{\mathbf q}^2\right),\qquad
K_q=A\left(\gamma q^2+\Delta\rho_m g\right).
\label{eq:pair}
\end{equation}

\subsection*{Problem 3. Equipartition}

Find $\langle|h_{\mathbf q}|^2\rangle$.

\textbf{Solution.} The variables $a_{\mathbf q}$ and $b_{\mathbf q}$ are real, independent and weighted by $e^{-H/kT}$. Each quadratic term in \eqref{eq:pair} has the average $kT/2$, so
\begin{equation}
\langle a_{\mathbf q}^2\rangle=\langle b_{\mathbf q}^2\rangle=\frac{kT}{2K_q}.
\end{equation}
Adding the two parts gives
\begin{equation}
\langle|h_{\mathbf q}|^2\rangle=\frac{kT}{A\left(\gamma q^2+\Delta\rho_m g\right)} .
\label{eq:spectrum}
\end{equation}
Tension and gravity contribute equally to the stiffness at $q=1/l_c$, where
\begin{equation}
l_c^2=\frac{\gamma}{\Delta\rho_m g}
\label{eq:lc}
\end{equation}
defines the capillary length $l_c$.

\subsection*{Problem 4. The mean-square width}

Sum the modes with $q_{\min}<q<q_{\max}$. Take $q_{\min}=2\pi/L$, the smallest nonzero wave number, and $q_{\max}=2\pi/a$, where $a$ is the shortest wavelength retained.

\textbf{Solution.} Different pairs are independent and have zero mean. Within a pair, $\langle h_{\mathbf q}^2\rangle=\langle a_{\mathbf q}^2\rangle-\langle b_{\mathbf q}^2\rangle+2i\langle a_{\mathbf q}b_{\mathbf q}\rangle=0$. In $\langle h^2(\mathbf r)\rangle$ the products $h_{\mathbf q}h_{-\mathbf q}$ therefore survive, and the phases cancel:
\begin{equation}
\sigma^2=\sum_{\mathbf q}\langle|h_{\mathbf q}|^2\rangle .
\end{equation}
One mode occupies the area $(2\pi/L)^2$ in the $\mathbf q$ plane. As a continuum premise, the sum is replaced by $A/(2\pi)^2$ times the integral over the annulus:
\begin{equation}
\sigma^2=\frac{kT}{2\pi}\int_{q_{\min}}^{q_{\max}}\frac{q\,dq}{\gamma q^2+\Delta\rho_m g}.
\end{equation}
With $u=q^2+l_c^{-2}$ and $du=2q\,dq$,
\begin{equation}
\boxed{\;\sigma^2=\frac{kT}{4\pi\gamma}\ln\frac{q_{\max}^2+l_c^{-2}}{q_{\min}^2+l_c^{-2}}\;}
\label{eq:width}
\end{equation}

\subsection*{Problem 5. Large areas, with and without gravity}

Find how $\sigma^2$ depends on $L$ for $g\to0$ at fixed $L$, and for $L\to\infty$ at fixed $g>0$.

\textbf{Solution.} For $g\to0$, $l_c^{-2}\to0$, and \eqref{eq:width} becomes
\begin{equation}
\sigma_0^2=\frac{kT}{2\pi\gamma}\ln\frac{q_{\max}}{q_{\min}}
=\frac{kT}{2\pi\gamma}\ln\frac La .
\label{eq:nograv}
\end{equation}
The mean-square width diverges logarithmically with $L$, and the root-mean-square width $\sigma_0$ grows as $\sqrt{\ln(L/a)}$. Doubling $L$ adds $(kT/2\pi\gamma)\ln2$ to $\sigma_0^2$.

For $L\to\infty$ at fixed $g>0$, $q_{\min}\to0$ and the width stays finite:
\begin{equation}
\sigma_\infty^2=\frac{kT}{4\pi\gamma}\ln\left(1+q_{\max}^2l_c^2\right).
\label{eq:inf}
\end{equation}
For $q_{\max}l_c\gg1$ this tends to $(kT/2\pi\gamma)\ln(2\pi l_c/a)$. The length $2\pi l_c$ has taken the place of $L$ in \eqref{eq:nograv}.

\subsection*{Problem 6. A check on the small-slope premise}

Find $\langle|\nabla h|^2\rangle$, and compare the averages of the quartic and quadratic terms in \eqref{eq:area}.

\textbf{Solution.} Each mode now carries an extra factor $q^2$:
\begin{equation}
\langle|\nabla h|^2\rangle=\frac{kT}{2\pi\gamma}\int_{q_{\min}}^{q_{\max}}\frac{q^3\,dq}{q^2+l_c^{-2}} .
\end{equation}
Writing $q^3=q(q^2+l_c^{-2})-q\,l_c^{-2}$ and using \eqref{eq:width},
\begin{equation}
\langle|\nabla h|^2\rangle=\frac{kT}{4\pi\gamma}\left(q_{\max}^2-q_{\min}^2\right)-\frac{\sigma^2}{l_c^2}.
\label{eq:slope}
\end{equation}
The slope components are sums of Gaussian amplitudes, hence Gaussian. In the isotropic annulus they have equal variances and no correlation. For two such components $\langle|\nabla h|^4\rangle=2\langle|\nabla h|^2\rangle^2$, so
\begin{equation}
\frac{\tfrac18\langle|\nabla h|^4\rangle}{\tfrac12\langle|\nabla h|^2\rangle}=\frac12\langle|\nabla h|^2\rangle .
\label{eq:ratio}
\end{equation}
The cutoff $a$ must be long enough to keep this ratio small.

\subsection*{Problem 7. Water in a wafer rinse bath}

The free surface of a wafer rinse bath is at rest at 298 K, with $g=$ 9.81 m/s$^2$. A model liquid stands for the water, with assumed tension 0.07 N/m and assumed density difference 1000 kg/m$^3$ to the gas above. The surface is a square of assumed side 0.3 m, and periodic boundary conditions replace the walls. The shortest wavelength retained is assumed to be $a=$ 2 nm.

(a) Find $l_c$ and the cutoffs. (b) Find the width. (c) Find the share of $\sigma^2$ from wavelengths below 1000 nm. (d) Find the effect of gravity. (e) Check the slopes.

\textbf{Solution.} (a) Equation \eqref{eq:lc} gives $l_c=$ 2.67 mm. The cutoffs are $q_{\min}=$ 20.9 m$^{-1}$ and $q_{\max}=$ 3.14 nm$^{-1}$. The product $q_{\min}l_c=$ 0.0559 is below one tenth, so the mode spacing is small compared with $1/l_c$, the scale on which gravity bends the spectrum \eqref{eq:spectrum}.

(b) The prefactor $kT/(4\pi\gamma)$ is 0.468 \AA$^2$, and the logarithm in \eqref{eq:width} is 31.9. Hence
\begin{equation}
\sigma^2=\text{14.9}\ \text{\AA}^2,\qquad
\sigma=\text{3.86}\ \text{\AA}.
\end{equation}
This is the width from waves longer than $a$.

(c) Replace $q_{\min}$ in \eqref{eq:width} by $2\pi$ divided by 1000 nm, and divide by the full $\sigma^2$. The share is 39.0 percent.

(d) Without gravity, \eqref{eq:nograv} gives $\sigma_0^2=$ 17.6 \AA$^2$, so gravity lowers the mean-square width by 15.3 percent. Doubling the side of the bath would add 0.648 \AA$^2$ without gravity. With gravity the increase is 0.17 percent of that amount: the capillary length, rather than the bath, sets the long-wavelength limit.

(e) Equation \eqref{eq:slope} gives $\langle|\nabla h|^2\rangle=$ 0.0462. By \eqref{eq:ratio}, the average quartic area term is 2.31 percent of the quadratic one, which supports the small-slope premise at this cutoff.

These numbers belong to the model liquid and its assumed cutoff.